# The Uniform Phason Gap of a Commensurately Locked Modulation: a numerical check

```python
"""Uniform phason gap of a locked modulated state.

Result under test: Omega^2 = n^2 |V| A^(n-2) / m
  A, phi : equilibrium amplitude and phase of the order parameter
  V, n   : lock-in energy V A^n cos(n phi) per block
  m      : inertia in the kinetic energy m A^2 (dphi/dt)^2 / 2 per block
Internal units: eV, angstrom, hbar = 1 (time in hbar/eV).
The isotropic energy is -a A^2/2 + b A^4/4 + c A^6/6 per block.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize


def gap_squared(n, V, A, m):
    return n**2 * abs(V) * A**(n - 2) / m


def energy(point, a, b, c, V, n):
    x, y = point
    r2 = x * x + y * y
    isotropic = -a * r2 / 2 + b * r2**2 / 4 + c * r2**3 / 6
    return isotropic + V * ((x + 1j * y)**n).real


def hessian(function, point, h):
    ex, ey = np.array([h, 0.0]), np.array([0.0, h])
    f0 = function(point)
    xx = (function(point + ex) - 2 * f0 + function(point - ex)) / h**2
    yy = (function(point + ey) - 2 * f0 + function(point - ey)) / h**2
    xy = (function(point + ex + ey) - function(point + ex - ey)
          - function(point - ex + ey) + function(point - ex - ey)) / (4 * h**2)
    return np.array([[xx, xy], [xy, yy]])


# Cartesian minima and curvatures for several n and both signs of V
for n_test in (2, 3, 4, 6, 8):
    for V_test in (0.03, -0.03):
        def f(p):
            return energy(p, 1.0, 1.0, 0.5, V_test, n_test)
        start = 0.9 * np.array([np.cos(0.25), np.sin(0.25)])
        found = minimize(f, start, method="Nelder-Mead",
                         options=dict(xatol=1e-10, fatol=1e-16, maxiter=2000))
        p = found.x
        A_test, phi_test = np.hypot(*p), np.arctan2(p[1], p[0])
        assert abs(np.cos(n_test * phi_test) + np.sign(V_test)) < 1e-6
        radial = p / A_test
        tangent = np.array([-radial[1], radial[0]])
        H = hessian(f, p, 3e-4)
        expected = gap_squared(n_test, V_test, A_test, 1.0)
        assert abs(tangent @ H @ tangent / expected - 1) < 1e-4
        assert abs(radial @ H @ tangent) < 1e-4
        # away from the equilibrium amplitude an extra term F_A/A appears
        q = 1.1 * p
        slope = (f(q + 1e-5 * radial) - f(q - 1e-5 * radial)) / 2e-5
        extra = (tangent @ hessian(f, q, 3e-4) @ tangent
                 - gap_squared(n_test, V_test, 1.1 * A_test, 1.0))
        assert abs(slope) > 0.01
        assert abs(extra - slope / (1.1 * A_test)) < 1e-4

# Worked example: chosen round parameters per block
n = 6
V = 1.6             # eV/angstrom^6
a, b, c = 4.5, 50.0, 60.0
mass_u = 500.0
volume = 500.0      # angstrom^3
K = 50.0            # eV, gradient energy K A^2 |grad phi|^2 / 2
T = 80.0            # K
damping = 0.001     # eV, hbar times the damping rate
swing = 0.1         # rad
m = mass_u * const.atomic_mass * const.angstrom**2 * const.e / const.hbar**2
kT = const.k * T / const.e


def equilibrium_amplitude(lock):
    return brentq(lambda r: -a + b * r**2 + (c - 6 * abs(lock)) * r**4,
                  0.01, 1.0, xtol=1e-14)


A = equilibrium_amplitude(V)
A_without = equilibrium_amplitude(0.0)
phi_min = np.pi / n
check = minimize(energy, [0.27, 0.13], args=(a, b, c, V, n),
                 method="Nelder-Mead", options=dict(xatol=1e-10, fatol=1e-16))
assert abs(np.hypot(*check.x) / A - 1) < 1e-6
inertia = m * A**2
gap = np.sqrt(gap_squared(n, V, A, m))
gap_without = np.sqrt(gap_squared(n, V, A_without, m))
depth = abs(V) * A**n
radial = np.array([np.cos(phi_min), np.sin(phi_min)])
tangent = np.array([-radial[1], radial[0]])
H = hessian(lambda p: energy(p, a, b, c, V, n), A * radial, 1e-4)
amplitude_gap = np.sqrt(radial @ H @ radial / m)


def measured_frequency(rhs, initial, coordinate):
    def crossing(t, s):
        return coordinate(s)
    crossing.direction = 1
    run = solve_ivp(rhs, (0, 5.2 * 2 * np.pi / gap), initial, method="DOP853",
                    events=crossing, rtol=1e-10, atol=1e-14)
    times = run.t_events[0]
    assert run.success and len(times) >= 4
    return 2 * np.pi * (len(times) - 1) / (times[-1] - times[0])


def cartesian_motion(t, s):
    x, y, vx, vy = s
    r2 = x * x + y * y
    iso = -a + b * r2 + c * r2**2
    w = n * V * (x + 1j * y)**(n - 1)
    return [vx, vy, -(iso * x + w.real) / m, -(iso * y - w.imag) / m]


# Free amplitude and phase, small swing
angle = phi_min + 0.002
trajectory_gap = measured_frequency(
    cartesian_motion, [A * np.cos(angle), A * np.sin(angle), 0, 0],
    lambda s: s[0] * tangent[0] + s[1] * tangent[1])
assert abs(trajectory_gap / gap - 1) < 1e-4

# Frozen amplitude, finite swing
swing_gap = measured_frequency(
    lambda t, s: [s[1], n * V * A**n * np.sin(n * s[0]) / inertia],
    [phi_min + swing, 0.0], lambda s: s[0] - phi_min)
assert abs(swing_gap / gap - (1 - n**2 * swing**2 / 16)) < 2e-4


# Quantum rotor of N blocks moving together, states periodic in n*phi
def rotor_transition(N, cutoff=100):
    k = np.arange(-cutoff, cutoff + 1)
    diagonal = n**2 * k**2 / (2 * N * inertia)
    off = np.full(2 * cutoff, N * V * A**n / 2)
    levels = eigh_tridiagonal(diagonal, off, eigvals_only=True,
                              select="i", select_range=(0, 1))
    return levels[1] - levels[0]


blocks = 100
rotor_gap = rotor_transition(blocks)
for N in (blocks, 2 * blocks):
    shift = gap - rotor_transition(N)
    assert abs(shift / (n**2 / (8 * N * inertia)) - 1) < 0.03
assert abs(rotor_transition(blocks, 130) - rotor_gap) < 1e-10

# Energy of a small phase wave gives the dispersion
points, wavelength, epsilon = 4000, 100.0, 1e-3
x = np.arange(points) * wavelength / points
delta = epsilon * np.cos(2 * np.pi * x / wavelength)
gradient = (np.roll(delta, -1) - np.roll(delta, 1)) / (2 * (x[1] - x[0]))
cost = np.mean(K * A**2 * gradient**2 / 2
               + V * A**n * np.cos(n * (phi_min + delta))) + depth
wave_squared = 2 * cost / (inertia * np.mean(delta**2))
wave_formula = gap**2 + K / m * (2 * np.pi / wavelength)**2
assert abs(wave_squared / wave_formula - 1) < 1e-4

# Phase fluctuations: one phase mode per block inside a cutoff sphere
q_cut = (6 * np.pi**2 / volume)**(1 / 3)


def mode_variance(omega, thermal):
    factor = 1 / np.tanh(omega / (2 * thermal)) if thermal > 0 else 1.0
    return factor / (2 * inertia * omega)


def variance(bottom, thermal):
    def integrand(u):
        omega = np.sqrt(bottom**2 + K / m * (q_cut * u)**2)
        return 3 * u**2 * mode_variance(omega, thermal)
    return quad(integrand, 0, 1, epsabs=1e-13, epsrel=1e-10)[0]


# thermal variance of one mode from an explicit sum over its levels
v = np.arange(600)
weights = np.exp(-v * gap / kT)
level_sum = np.sum((v + 0.5) * weights) / np.sum(weights) / (inertia * gap)
assert abs(level_sum / mode_variance(gap, kT) - 1) < 1e-10
# sphere integral from an explicit sum over the modes of a finite box
side = 40
g = np.arange(-30, 31) * 2 * np.pi / (side * volume**(1 / 3))
q2 = (g[:, None, None]**2 + g[None, :, None]**2 + g[None, None, :]**2).ravel()
q2 = q2[q2 <= q_cut**2]
assert abs(len(q2) / side**3 - 1) < 0.01
box_sum = np.sum(1 / (2 * inertia * np.sqrt(gap**2 + K / m * q2))
                 / np.tanh(np.sqrt(gap**2 + K / m * q2) / (2 * kT))) / side**3
assert abs(box_sum / variance(gap, kT) - 1) < 0.01


def softened_gap(thermal):
    value = gap
    for _ in range(200):
        value = gap * np.exp(-n**2 * variance(value, thermal) / 4)
    residual = value - gap * np.exp(-n**2 * variance(value, thermal) / 4)
    assert abs(residual) < 1e-10
    return value, variance(value, thermal)


gap_zero, variance_zero = softened_gap(0.0)
gap_warm, variance_warm = softened_gap(kT)
nodes, gauss = np.polynomial.hermite.hermgauss(60)
average = np.sum(gauss * np.cos(n * np.sqrt(2 * variance_warm) * nodes))
average /= np.sqrt(np.pi)
reduction = np.exp(-n**2 * variance_warm / 2)
assert abs(average - reduction) < 1e-10
amplitude_rms = np.sqrt(variance(amplitude_gap, kT))


# Damping: roots of the linear equation of motion
def damped_roots(rate):
    return np.linalg.eigvals(np.array([[0.0, 1.0], [-gap**2, -rate]]))


damped_gap = np.max(damped_roots(damping).imag)
assert abs(damped_gap / np.sqrt(gap**2 - damping**2 / 4) - 1) < 1e-9
assert np.max(abs(damped_roots(2.02 * gap).imag)) == 0
assert np.max(abs(damped_roots(1.98 * gap).imag)) > 0


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def percent(value):
    return 100 * (value / gap - 1)


show("lock-in order n", n)
show("lock-in coefficient V", V, "eV/angstrom^6")
show("isotropic coefficient a", a, "eV/angstrom^2")
show("isotropic coefficient b", b, "eV/angstrom^4")
show("isotropic coefficient c", c, "eV/angstrom^6")
show("block mass m", mass_u, "u")
show("block mass m with hbar = 1", m, "1/(eV angstrom^2)", 6)
show("block volume", volume, "angstrom^3")
show("gradient coefficient K", K, "eV")
show("temperature", T, "K")
show("thermal energy kT", kT, "eV")
show("equilibrium amplitude A", A, "angstrom", 5)
show("phase of the first minimum", phi_min, "rad")
show("lock-in barrier 2|V|A^n per block", 2 * depth, "eV")
show("phase curvature n^2|V|A^n", n**2 * depth, "eV")
show("phase inertia m A^2 with hbar = 1", inertia, "1/eV", 5)
show("gap squared", gap**2, "eV^2")
show("phason gap", gap, "eV", 5)
show("phason gap as frequency", gap * const.e / const.h / 1e12, "THz")
show("gap from the Newtonian trajectory", trajectory_gap, "eV", 5)
show("amplitude-mode energy", amplitude_gap, "eV")
show("amplitude without lock-in", A_without, "angstrom", 5)
show("gap change if that amplitude is used", percent(gap_without), "%", 3)
show("finite swing", swing, "rad")
show("gap change from finite swing", percent(swing_gap), "%", 3)
show("blocks in the quantum rotor", blocks)
show("gap change of that rotor", percent(rotor_gap), "%", 3)
show("wavelength of the test phase wave", wavelength, "angstrom")
show("energy of a phason at that wavelength", np.sqrt(wave_squared), "eV")
show("cutoff wave number", q_cut, "1/angstrom")
show("phase variance at 0 K", variance_zero, "rad^2", 3)
show("gap with zero-point fluctuations", gap_zero, "eV")
show("gap change at 0 K", percent(gap_zero), "%", 3)
show(f"phase variance at {T:g} K", variance_warm, "rad^2", 3)
show(f"lock-in reduction factor at {T:g} K", reduction, "", 3)
show(f"gap with fluctuations at {T:g} K", gap_warm, "eV")
show(f"gap change at {T:g} K", percent(gap_warm), "%", 3)
show(f"relative rms amplitude fluctuation at {T:g} K",
     100 * amplitude_rms, "%", 3)
show("damping hbar Gamma", damping, "eV")
show("oscillation energy with damping", damped_gap, "eV")
show("gap change from damping", percent(damped_gap), "%", 3)
show("overdamping threshold 2 Omega", 2 * gap, "eV")
print("success")
```

It prints:

```
lock-in order n: 6
lock-in coefficient V: 1.6 eV/angstrom^6
isotropic coefficient a: 4.5 eV/angstrom^2
isotropic coefficient b: 50 eV/angstrom^4
isotropic coefficient c: 60 eV/angstrom^6
block mass m: 500 u
block mass m with hbar = 1: 119613 1/(eV angstrom^2)
block volume: 500 angstrom^3
gradient coefficient K: 50 eV
temperature: 80 K
thermal energy kT: 0.006894 eV
equilibrium amplitude A: 0.28818 angstrom
phase of the first minimum: 0.5236 rad
lock-in barrier 2|V|A^n per block: 0.001833 eV
phase curvature n^2|V|A^n: 0.03299 eV
phase inertia m A^2 with hbar = 1: 9933.6 1/eV
gap squared: 3.321e-06 eV^2
phason gap: 0.0018224 eV
phason gap as frequency: 0.4407 THz
gap from the Newtonian trajectory: 0.0018224 eV
amplitude-mode energy: 0.009003 eV
amplitude without lock-in: 0.28626 angstrom
gap change if that amplitude is used: -1.33 %
finite swing: 0.1 rad
gap change from finite swing: -2.25 %
blocks in the quantum rotor: 100
gap change of that rotor: -0.249 %
wavelength of the test phase wave: 100 angstrom
energy of a phason at that wavelength: 0.00223 eV
cutoff wave number: 0.4911 1/angstrom
phase variance at 0 K: 0.00709 rad^2
gap with zero-point fluctuations: 0.00171 eV
gap change at 0 K: -6.18 %
phase variance at 80 K: 0.0173 rad^2
lock-in reduction factor at 80 K: 0.732
gap with fluctuations at 80 K: 0.00156 eV
gap change at 80 K: -14.4 %
relative rms amplitude fluctuation at 80 K: 7.91 %
damping hbar Gamma: 0.001 eV
oscillation energy with damping: 0.001752 eV
gap change from damping: -3.84 %
overdamping threshold 2 Omega: 0.003645 eV
success
```
